# Sequential Current Through a Spin-Degenerate Trap Limited to One Electron

**Q.** An electron has two spin states whether it is entering a trap or leaving it. If spin doubles the capture rate, why does it not double the escape rate too?

**A.** A rate is a sum over the final states that can be reached from the state the system is in. Take a trap between electrodes $L$ and $R$, with three allowed states: empty, one electron with spin up, one with spin down. The empty trap is a spin singlet, the electrodes are nonmagnetic and there is no magnetic field. Tunnelling conserves spin:

$$H_T=\sum_{jk\sigma}\left(V_{jk}\,d^\dagger_\sigma c_{jk\sigma}+V^*_{jk}\,c^\dagger_{jk\sigma}d_\sigma\right).$$

Here $d^\dagger_\sigma$ fills the trap and $c_{jk\sigma}$ empties state $k$ of electrode $j$. For weak tunnelling the golden rule gives a rate for one chosen spin,

$$\gamma_j(\varepsilon)=\frac{2\pi}{\hbar}\sum_k|V_{jk}|^2\,\delta(\varepsilon-\varepsilon_{jk}).$$

Start with the trap empty. The first term of $H_T$ can leave an up electron or a down electron on it. These final states are orthogonal, so their probabilities add. If a fraction $f_j$ of the electrode states at the trap level is filled, the total capture rate is $\gamma_jf_j+\gamma_jf_j=2\gamma_jf_j$.

Now start with an up electron on the trap. In the second term, $d_\uparrow$ removes it, while $d_\downarrow$ finds nothing to remove and gives zero. The escape rate is $\gamma_j(1-f_j)$.

**Q.** The electrode has empty down states as well. And I may not know which spin is on the trap.

**A.** The empty down states cannot receive an up electron without a spin flip. Not knowing the spin means averaging over initial states, not adding them. With probabilities $p$ and $1-p$ for the two spins, the escape rate is $p\,\gamma_j(1-f_j)+(1-p)\gamma_j(1-f_j)=\gamma_j(1-f_j)$.

The ban on double occupancy has a separate role. An empty trap offers two ways in with or without the ban. The ban ensures that there is never a second electron whose departure could add to the escape rate.

**Q.** A trap with such a ban is an interacting system. Does the factor of two survive beyond the golden rule?

**A.** It can be followed in the Schrödinger equation for one electrode. Let the band be full and the trap empty, with amplitude $a_0$. One hop leads to a state with a hole at $k\sigma$ and an electron of spin $\sigma$ on the trap, with amplitude $a_{k\sigma}$. No second electron may enter, and the trapped one can only refill its own hole. With signs absorbed in the amplitudes,

$$i\hbar\dot a_0=\sum_{k\sigma}V_k^*a_{k\sigma},\qquad i\hbar\dot a_{k\sigma}=-\varepsilon_ka_{k\sigma}+V_ka_0,$$

where energies are measured from the trap level. Eliminating $a_{k\sigma}$ gives two equal contributions to the decay of $a_0$, one per spin. For a wide band, $|a_0|^2$ decays as $e^{-2\gamma t}$. Starting instead with one up electron on the trap and an empty band, only the up states are coupled, and the decay is $e^{-\gamma t}$. This covers only a completely full or completely empty band; a partly filled band with $\hbar\gamma$ comparable to $kT$ is not treated here.

A numerical solution with 601 levels per spin, the trap level at mid-band and a band width of $150\,\hbar\gamma$ gave decay rates of $2.017\gamma$ and $1.004\gamma$, measured between $t=0.5/\gamma$ and $1.5/\gamma$. The small excess comes from the finite band width $W$. For a decay rate $\Gamma$, the flat band shifts a level at energy $\omega$ by

$$\frac{\hbar\Gamma}{2\pi}\ln\frac{W/2+\omega}{W/2-\omega}\simeq\frac{2\hbar\Gamma}{\pi W}\,\omega .$$

The decaying solution then obeys $\omega(1-2\hbar\Gamma/\pi W)=-i\hbar\Gamma/2$, so the rate rises by a relative $2\hbar\Gamma/\pi W$. This is 0.85% for $\Gamma=2\gamma$ and 0.42% for $\Gamma=\gamma$, as found.

**Q.** Then how full is the trap when current flows?

**A.** Let $c_j$ be the capture rate from electrode $j$ for one chosen spin, and $e_j$ the escape rate of a trapped electron to electrode $j$. Write $C=c_L+c_R$ and $E=e_L+e_R$. I assume that successive hops are independent, which requires the trap and its surroundings to settle between them. Then

$$\dot P_\uparrow=CP_0-EP_\uparrow,\qquad \dot P_\downarrow=CP_0-EP_\downarrow .$$

Add the two equations, with $n=P_\uparrow+P_\downarrow$ and $P_0=1-n$:

$$\dot n=2C(1-n)-En .$$

Setting $\dot n=0$ gives $2C=(2C+E)n$, hence

$$n=\frac{2C}{2C+E},\qquad P_0=\frac{E}{2C+E}.$$

Spin flips on the trap at a rate $r$ would add $r(P_\downarrow-P_\uparrow)$ to the first equation and the opposite term to the second. They cancel in the sum, so $n$ is unchanged.

**Q.** And the current?

**A.** Count the net number of electrons per second, $J$, entering the trap from $L$. Entry occurs at $2c_LP_0$ and return at $e_Ln$:

$$J=2c_LP_0-e_Ln=\frac{2c_L(e_L+e_R)-2e_L(c_L+c_R)}{2C+E}.$$

The products $c_Le_L$ cancel, leaving

$$\boxed{J=\frac{2(c_Le_R-c_Re_L)}{2c_L+2c_R+e_L+e_R}}$$

The net flow out to $R$ must be the same. It is

$$e_Rn-2c_RP_0=\frac{2e_R(c_L+c_R)-2c_R(e_L+e_R)}{2C+E},$$

where $c_Re_R$ cancels and the same result remains. The electric current has magnitude $I=q|J|$, with $q$ the elementary charge. Its conventional direction is opposite to the electron flow.

**Q.** The numerator has a 2 as well. Have you not doubled the whole current?

**A.** The 2 in the denominator limits the gain. At large bias, let electrons enter only from $L$ and leave only to $R$. Then $c_R=e_L=0$ and

$$J=\frac{2c_Le_R}{2c_L+e_R},\qquad \frac1J=\frac1{2c_L}+\frac1{e_R}.$$

The second form is the mean time of one cycle. While the trap is empty, up and down arrivals compete. The chance that neither has occurred by time $t$ is $e^{-c_Lt}e^{-c_Lt}=e^{-2c_Lt}$, with mean waiting time $1/(2c_L)$. Then one electron departs, after a mean time $1/e_R$. Random hopping over 400,000 cycles with $c_L=1$ and $e_R=1.5$ gave $J=0.8573$; the formula gives $3/3.5=0.8571$.

To measure the gain, compare with a spinless trap that has the same $c_j$ and $e_j$. Its occupancy is $C/(C+E)$, and the same cancellation gives $J_1=(c_Le_R-c_Re_L)/(C+E)$. For nonzero flow,

$$\frac{J}{J_1}=\frac{2(C+E)}{2C+E}=\frac{2(2C+E)-2C}{2C+E}=2-n .$$

If capture is slow, the trap is nearly empty and spin almost doubles the current. If escape is slow, the trap is nearly full and spin hardly matters.

**Q.** Could one see this without having a spinless trap to compare with?

**A.** In elastic tunnelling, reversing the bias can show it. Put $c_j=\gamma_jf_j$ and $e_j=\gamma_j(1-f_j)$. The numerator contains $f_L(1-f_R)-f_R(1-f_L)=f_L-f_R$, and each electrode adds $\gamma_j(2f_j+1-f_j)=\gamma_j(1+f_j)$ to the denominator:

$$J=\frac{2\gamma_L\gamma_R(f_L-f_R)}{\gamma_L(1+f_L)+\gamma_R(1+f_R)}.$$

With $f_L=1$, $f_R=0$ the magnitude is $2\gamma_L\gamma_R/(2\gamma_L+\gamma_R)$. With the bias reversed it is $2\gamma_L\gamma_R/(\gamma_L+2\gamma_R)$. If $\gamma_L$ and $\gamma_R$ are held fixed, the two plateaus differ unless $\gamma_L=\gamma_R$, whereas the spinless plateaus are equal. In an oxide the field also changes the tunnel rates and the level, so unequal currents alone do not prove a spin factor.

**Q.** Doubling one direction of a process and not the other looks like a violation of detailed balance.

**A.** Detailed balance holds for each pair of individual states. If $E_T$ is the energy needed to add an electron of a given spin and $\mu_j$ is the Fermi level of electrode $j$,

$$\frac{c_j}{e_j}=e^{(\mu_j-E_T)/kT}.$$

With both Fermi levels at $\mu$, this gives $c_Le_R=c_Re_L$ and no current. The occupancy is

$$n=\frac{2}{2+e^{(E_T-\mu)/kT}},$$

which is what counting one empty state and two filled states gives. Half filling requires $e^{(E_T-\mu)/kT}=2$, so $E_T-\mu=kT\ln2$, or 17.9 meV at 300 K. The factor of two counts the states of the unpaired spin, whose entropy is $k\ln2$.

**Q.** In an oxide the lattice relaxes around a trapped charge. Capture and escape then happen at different electron energies. Does your argument still hold?

**A.** Yes, if the lattice returns to thermal equilibrium between hops. Take one phonon energy $\hbar\omega$, the same before and after capture, and let a hop displace the oscillator. The probability that it leaves $m$ extra phonons is

$$W_m=\sum_np_n|\langle n+m|D|n\rangle|^2,$$

with thermal weights $p_n$ and displacement operator $D$. Extra phonons are paid for by the electron, so

$$c_j=\sum_mW_m\gamma_j(\varepsilon_m)f_j(\varepsilon_m),\qquad \varepsilon_m=E_T+m\hbar\omega,$$

$$e_j=\sum_mW_m\gamma_j(\varepsilon_{-m})\left[1-f_j(\varepsilon_{-m})\right].$$

Rename $m\to-m$ in the second sum. The overlaps have equal magnitude in both directions, and the starting state has $m$ more phonons, so $W_{-m}=W_me^{-m\hbar\omega/kT}$. Also $1-f_j(\varepsilon_m)=f_j(\varepsilon_m)e^{(\varepsilon_m-\mu_j)/kT}$. The two exponentials combine to $e^{(E_T-\mu_j)/kT}$ in every term, which restores the ratio above. The lattice changes $c_j$ and $e_j$, but not the count of spin states.

**Q.** Give me a case with numbers.

**A.** Take a 5 nm film between metals at 1 V and 300 K, with round parameters. At distance $x$ from $L$, with $x$ in nm and energies in eV from the left Fermi level, the band edge is $U(x)=2.0-0.2x$. The trap lies 1.8 eV below it, so $E_T=0.2-0.2x$. The right Fermi level is at $-1$ eV. Each tunnel rate is

$$\gamma_j(\varepsilon)=\nu\exp\left[-\frac2\hbar\int_j\sqrt{2m^*(U-\varepsilon)}\,dx'\right],$$

integrated between trap and electrode where $U>\varepsilon$, with $\nu=10^{13}$ s$^{-1}$ and $m^*=0.2$ free-electron masses. The phonon energy is 0.07 eV, and a hop from the oscillator's ground state creates 17 phonons on average.

| $x$ (nm) | $c_L$ (s$^{-1}$) | $e_R$ (s$^{-1}$) | $n$ | $J/J_1$ | $I$ (aA) |
|---|---|---|---|---|---|
| 1.6 | 26490 | 204.5 | 0.991 | 1.01 | 32 |
| 2.0 | 8974 | 1931 | 0.903 | 1.10 | 279 |
| 2.2 | 5048 | 5823 | 0.634 | 1.37 | 592 |
| 2.4 | 2817 | 17320 | 0.245 | 1.75 | 681 |

At 2.2 nm, $e_L=0.47$ s$^{-1}$ and $c_R\approx10^{-9}$ s$^{-1}$ are negligible. Thus $n=10096/(10096+5823)=0.634$ and $J=10096\times5823/15919=3693$ s$^{-1}$. Multiplying by $q$ gives 592 aA. At 1.6 nm the return rate $e_L=255$ s$^{-1}$ exceeds $e_R$ and must be kept in $n$. The trap is still nearly always full, so the flow, $e_Rn=203$ s$^{-1}$, is close to $e_R$: escape is the bottleneck and spin adds only 1%.

**Q.** Why does the largest current not occur where $2c_L=e_R$?

**A.** The two rates change with position at different speeds. Near the maximum write $c_L\propto e^{-ax}$ and $e_R\propto e^{bx}$. Minimising the cycle time gives

$$\frac{d}{dx}\left(\frac1{2c_L}+\frac1{e_R}\right)=\frac{a}{2c_L}-\frac{b}{e_R}=0,\qquad \frac{e_R}{2c_L}=\frac ba .$$

Between 2.2 and 2.4 nm the table gives $b/a=\ln(17320/5823)/\ln(5048/2817)=1.87$. The computed maximum is at 2.34 nm, where $c_L=3356$ and $e_R=12540$ s$^{-1}$, so $e_R/2c_L=1.87$. There $n=0.35$, the gain at that fixed position is 1.65, and

$$J=\frac{2(3356)(12540)}{6712+12540}=4.37\times10^3\ \text{s}^{-1},\qquad I=700\ \text{aA}.$$

A sheet of $10^{12}$ independent traps per cm$^2$ at this depth would carry $7.0\times10^{-4}$ A/cm$^2$.

**Q.** How much of that would you believe for a real gate stack?

**A.** The film parameters are in the rough regime of hafnium dioxide. That a trap there holds at most one electron is a separate assumption, examined in the next answer. The field is 2 MV/cm, below a rough breakdown field of 5 MV/cm. The absolute current is uncertain by at least an order of magnitude: changing only the mass to 0.15 multiplies it by 7.8, and rounding the barrier by image forces multiplies it by roughly 3. Operation at 400 K multiplies it by 2.1. Real traps are not all in one sheet at the best depth; moving this one to 1.6 nm cuts its current from 700 to 32 aA. Direct tunnelling adds a parallel current. A rough estimate with the free-electron mass in the count of transverse states gives $1.6\times10^{-4}$ A/cm$^2$, about a quarter of the sheet's current. If the momentum along the film is conserved, the film's mass of 0.2 belongs in that count, and the estimate falls fivefold, to about 5% of the sheet's current. Both figures use the bare semiclassical exponent. Matching the wave functions at the two interfaces multiplies the second by 3 to 4 for metal Fermi energies of 3 to 10 eV, which gives 15 to 18%. All these fractions also depend on the assumed $\nu$, which enters only the trap current. A stack on silicon often has a thin silicon-oxide layer, which is not included here. The attempt rate $\nu$ multiplies every $c_j$ and $e_j$, so it scales the current but leaves the gain unchanged. Mass and temperature do change the gain at this position: from 1.65 to 1.75 for a mass of 0.15, and to 1.46 at 400 K. A charged neighbour 10 nm away, with a static permittivity of 20, raises the level by about 7 meV and lowers the current by about 5%.

**Q.** You have still assumed that a second electron cannot enter.

**A.** That depends on the extra energy $U_2$ needed to add it. For the trap at 2.34 nm, $E_T=-0.268$ eV. With $U_2=0.5$ eV the second level is 0.232 eV above the left Fermi level, and admitting it changes the current by a relative $2.5\times10^{-5}$. With $U_2=0.1$ eV it lies below that Fermi level, and the current rises by 5.7%. These positive values are assumptions, and lattice relaxation works against them. Suppose each electron pushes the same oscillator equally hard, in proportion to the charge. One electron then gains a relaxation energy $S\hbar\omega$, with $S=17$ the mean phonon number above. Two electrons displace the oscillator twice as far and gain $4S\hbar\omega$, which is $2S\hbar\omega=2.4$ eV more than two separate electrons would. Relaxation therefore lowers $U_2$ by 2.4 eV, and $U_2$ is positive only if the repulsion before relaxation exceeds that. A real oxide trap may not meet this condition. If $U_2$ is negative, the trap favours a pair, and this one-electron model, including the table, should not be used.

For comparison, suppose the second electron enters and leaves with the same one-spin rates as the first. Up and down are then independent channels, and the current is $2J_1$. A doubly filled trap does have a doubled escape rate, because either electron may leave.

**Q.** So could escape be the doubled step in another trap?

**A.** It is, if the trap alternates between one electron and a spin-paired two, and never empties. Let $c_j$ and $e_j$ now be the one-spin rates for that transition. A trap holding an up electron can accept only a down electron, so capture occurs at $C$. From the pair either electron can leave, so escape occurs at $2E$. With pair probability $P_2$,

$$C(1-P_2)=2EP_2,\qquad P_2=\frac{C}{C+2E},$$

$$J=c_L(1-P_2)-2e_LP_2=\frac{2c_LE-2e_LC}{C+2E}=\frac{2(c_Le_R-c_Re_L)}{C+2E}.$$

The doubled step is the one that ends in the spin doublet. For the first trap that is capture; for this one it is escape.

## Calculated quantities

```
EXACT EVOLUTION, in units of the one-spin golden-rule rate
decay of empty trap, full band: 2.017
decay of filled trap, empty band: 1.004
states reached: capture 1203, escape 602
random hopping c=1, e=1.5: flow 0.8573, formula 0.8571
INPUTS (round, rough regime of an HfO2 gate film)
film 5.0 nm, bias 1.0 V, temperature 300 K
barrier 2.0 eV, trap depth 1.8 eV, mass 0.2 m0
phonon 0.07 eV, Huang-Rhys factor 17
attempt rate 1e+13 1/s, trap sheet 1e+12 1/cm2
permittivity: static 20, optical 4
thermal energy kT = 25.85 meV
half-filling offset kT ln2 = 17.92 meV
TRAP POSITION SCAN (rates in 1/s, per spin; level from left Fermi)
x/nm level/eV   cL        eL        cR        eR
1.6  -0.12  2.649e+04 2.554e+02 3.368e-13 2.045e+02
1.8  -0.16  1.555e+04 3.191e+01 4.886e-12 6.314e+02
2.0  -0.20  8.974e+03 3.919e+00 7.021e-11 1.931e+03
2.2  -0.24  5.048e+03 4.692e-01 9.947e-10 5.823e+03
2.4  -0.28  2.817e+03 5.571e-02 1.390e-08 1.732e+04
x/nm occupancy  flow/(1/s)  current/aA  gain over spinless
1.6  0.9914  2.028e+02  32.488  1.0086
1.8  0.9791  6.182e+02  99.046  1.0209
2.0  0.9027  1.743e+03  279.277  1.0973
2.2  0.6342  3.693e+03  591.652  1.3658
2.4  0.2454  4.251e+03  681.038  1.7546
TRAP AT THE POSITION OF LARGEST CURRENT
position 2.340 nm, level -0.268 eV
cL 3.356e+03 1/s, eR 1.254e+04 1/s
occupancy 0.349, gain 1.651
current per trap 700.45 aA
current density of the sheet 7.005e-04 A/cm2
NEGLECTED OR UNCERTAIN EFFECTS, same trap
repulsion 0.5 eV: relative current change +2.5e-05
repulsion 0.1 eV: relative current change +5.7e-02
image-force rounding: current times 2.86
mass 0.15 m0 instead: current times 7.76
at 400 K: current times 2.14
charge at 10 nm: level shift 7.2 meV, current times 0.953
direct tunnelling, rough estimate: 1.6e-04 A/cm2
field-lowered thermal emission: 6.0e-09 1/s
lifetime broadening / kT: 4.9e-10
field 2.0 MV/cm, rough breakdown 5 MV/cm
```
